# Logarithmic Peierls instability of a half-filled p-sigma chain: a program that tests the result

```python
"""
Result under test: a half-filled p-sigma chain with alternating hoppings
t+delta, t-delta gains, per atom, (2 t z^2/pi) (ln(4/z) - 1/2) of electronic
energy at small z = delta/t, and this beats any finite elastic cost K x^2/2.

Symbols (Hartree atomic units):
  t      hopping of the uniform chain       alpha  loss of hopping per stretch
  K      force constant of a bond           x      bond length change, -x and +x
  delta  alpha*x                            z      delta/t
  kappa  K t/(2 alpha^2), dimensionless stiffness
  J(z)   (1/z) d/dz of the integral of sqrt(sin^2 + z^2 cos^2) over 0..pi/2
Energies are per atom, with two electrons in each filled level.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants as pc

t, alpha, K = 0.08, 0.04, 0.08
kappa = K * t / (2 * alpha**2)
target = np.pi * kappa / 2
uniform = -4 * t / np.pi


def ring_levels(n, x, sign=1, curved=False):
    """Levels and bond stretches of a ring, from atomic displacements."""
    u = 0.5 * x * (-1.0) ** np.arange(n)
    stretch = np.roll(u, -1) - u
    if curved:
        hop = t * np.exp(-alpha * stretch / t)
    else:
        hop = t - alpha * stretch
    h = np.zeros((n, n))
    i = np.arange(n)
    j = (i + 1) % n
    h[i, j] = sign * hop
    h[j, i] = sign * hop
    return np.linalg.eigvalsh(h), stretch


def ring_electronic(n, x, pairs=None, curved=False):
    levels, _ = ring_levels(n, x, curved=curved)
    pairs = n // 2 if pairs is None else pairs
    return 2 * levels[:pairs].sum() / n


def ring_total(n, x):
    levels, stretch = ring_levels(n, x)
    return 2 * levels[:n // 2].sum() / n + 0.5 * K * np.mean(stretch**2)


def bloch_electronic(x, cells=20000):
    """Electronic energy of a very long ring from its two-atom Bloch blocks."""
    q = 2 * np.pi * (np.arange(cells) + 0.5) / cells
    h = np.zeros((cells, 2, 2), complex)
    h[:, 0, 1] = (t + alpha * x) + (t - alpha * x) * np.exp(-1j * q)
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    return np.linalg.eigvalsh(h)[:, 0].mean()


def J(z):
    """Quadrature after the substitution s = tan(phi) = z sinh(y)."""
    top = np.arcsinh(1e4 / z)
    return quad(lambda y: (1 + (z * np.sinh(y))**2) ** -1.5, 0, top,
                epsabs=1e-12, epsrel=1e-11, limit=300)[0]


def leading_gain(x):
    z = alpha * x / t
    return 2 * t * z**2 / np.pi * (np.log(4 / z) - 0.5)


# Uniform energy, irrelevance of the hopping sign, and the band gap
assert abs(ring_electronic(802, 0.0) - uniform) < 5 * t / 802**2
plus, _ = ring_levels(200, 0.3)
minus, _ = ring_levels(200, 0.3, sign=-1)
assert np.allclose(plus, minus, atol=1e-12)
assert abs(plus[100] - plus[99] - 4 * alpha * 0.3) < 1e-12

# Integral that fixes the constant beside the logarithm
weight = lambda s: 3 * s * (1 + s * s) ** -2.5 * np.log(s)
constant = quad(weight, 0, 1)[0] + quad(weight, 1, np.inf)[0]
assert abs(constant - (np.log(2) - 1)) < 1e-8

# Two-sided bounds on J and on the diagonalized electronic energy
for z in (0.005, 0.05, 0.1, 0.3, 0.8):
    rest = J(z) - (np.log(4 / z) - 1)
    assert 0 < rest < z**2 * (0.75 * np.log(1 / z) + 1.65)
    x = z * t / alpha
    energy = ring_electronic(802, x) if z >= 0.05 else bloch_electronic(x)
    excess = (uniform - energy - leading_gain(x)) * np.pi / (4 * t)
    upper = z**4 * (0.1875 * np.log(1 / z) + 0.459375)
    assert 0 < excess < upper

# Instability inside the proved window, for soft and stiff lattices
for stiffness in (0.04, 0.08, 0.12, 0.16):
    kap = stiffness * t / (2 * alpha**2)
    edge = 4 * np.exp(-0.5 - np.pi * kap / 2) * t / alpha
    for fraction in (0.3, 0.8, 0.98):
        x = fraction * edge
        assert bloch_electronic(x) + 0.5 * stiffness * x**2 < uniform

# Equilibrium: direct minimization against the stationarity condition
best = minimize_scalar(lambda x: ring_total(602, x), bounds=(0.01, 1.0),
                       method="bounded", options={"xatol": 1e-8})
x_eq = best.x
z_eq = alpha * x_eq / t
z_root = brentq(lambda z: J(z) - target, 1e-4, 1.0)
assert abs(z_eq - z_root) < 1e-5
gain_eq = uniform - best.fun
z_weak = 4 * np.exp(-1 - target)
gain_weak = t * z_weak**2 / np.pi
assert abs(z_weak / z_eq - 1) < 0.03
assert abs(gain_weak / gain_eq - 1) < 0.06
path = [ring_total(602, x) for x in np.linspace(0.2, 1.0, 6) * x_eq]
assert np.all(np.diff(path) < 0) and path[0] < uniform

# Curved hopping law: only a plain quadratic term is added
x = 0.1
curved_gain = uniform - ring_electronic(802, x, curved=True)
second_derivative = alpha**2 / t
expected = leading_gain(x) + 2 / np.pi * second_derivative * x**2
assert abs(curved_gain / expected - 1) < 0.01

# Halving x raises gain/x^2 by a constant: the mark of the logarithm
xs = np.array([0.2, 0.1, 0.05, 0.025])
gains = np.array([uniform - bloch_electronic(x) for x in xs])
ratios = gains / xs**2
step = 2 * alpha**2 / (np.pi * t) * np.log(2)
assert np.all(np.abs(np.diff(ratios)[1:] / step - 1) < 0.02)


# Finite rings with 4m+2 atoms: the logarithm is cut off
def J_ring(n):
    phi = np.pi * (2 * np.arange(n // 2) + 1 - n // 2) / n
    if n % 4 == 2:
        phi = 2 * np.pi * np.arange(n // 2) / n - np.pi / 2
    return np.pi / 2 * np.mean(np.cos(phi)**2 / np.abs(np.sin(phi)))


n_c = 6
while J_ring(n_c) <= target:
    n_c += 4
short = n_c - 4
assert all(ring_total(short, x) > ring_total(short, 0.0)
           for x in np.linspace(0.01, 1.9, 60))
assert ring_total(n_c, 0.004) < ring_total(n_c, 0.0)

# Away from half filling the quadratic coefficient stays finite
n_dope, pairs = 1000, 451
phi_c = np.pi / 2 - np.pi * pairs / n_dope
J_dope = -np.log(np.tan(phi_c / 2)) - np.cos(phi_c)
x_dope = 0.01
dope_gain = (ring_electronic(n_dope, 0.0, pairs)
             - ring_electronic(n_dope, x_dope, pairs))
dope_ratio = dope_gain / x_dope**2
assert abs(dope_ratio / (2 * alpha**2 / (np.pi * t) * J_dope) - 1) < 0.01
assert dope_ratio < K / 2


# Finite temperature: stability returns above a transition temperature
def J_thermal(kT):
    f = lambda p: np.cos(p)**2 * np.tanh(t * np.sin(p) / kT) / np.sin(p)
    return quad(f, 0, np.pi / 2, limit=300)[0]


def free_energy(x, kT, n=400):
    levels, stretch = ring_levels(n, x)
    electrons = -2 * kT * np.logaddexp(0, -levels / kT).sum() / n
    return electrons + 0.5 * K * np.mean(stretch**2)


kT_c = brentq(lambda kT: J_thermal(kT) - target, 1e-4, t)
assert free_energy(0.01, 0.95 * kT_c) < free_energy(0.0, 0.95 * kT_c)
for x in (0.01, 0.1, 0.3, 1.0):
    assert free_energy(x, 1.05 * kT_c) > free_energy(0.0, 1.05 * kT_c)

eV = pc["Hartree energy in eV"][0]
angstrom = pc["atomic unit of length"][0] * 1e10
kelvin = pc["hartree-kelvin relationship"][0]
edge_z = 4 * np.exp(-0.5 - target)

print(f"hopping t = {t:.3f} hartree")
print(f"coupling alpha = {alpha:.3f} hartree/bohr")
print(f"force constant K = {K:.3f} hartree/bohr^2")
print(f"stiffness kappa = {kappa:.4f} (no unit)")
print(f"pi*kappa/2 = {target:.5f} (no unit)")
print(f"uniform electronic energy = {uniform:.6f} hartree/atom")
print(f"proved window: z below {edge_z:.5f} (no unit)")
print(f"proved window: x below {edge_z*t/alpha:.5f} bohr")
print(f"equilibrium z, diagonalization = {z_eq:.5f} (no unit)")
print(f"equilibrium z, weak formula = {z_weak:.5f} (no unit)")
print(f"equilibrium x = {x_eq:.5f} bohr")
print(f"equilibrium x = {x_eq*angstrom:.4f} angstrom")
print(f"strong hopping = {t+alpha*x_eq:.5f} hartree")
print(f"weak hopping = {t-alpha*x_eq:.5f} hartree")
print(f"gap 4*delta = {4*alpha*x_eq:.5f} hartree")
print(f"gap 4*delta = {4*alpha*x_eq*eV:.4f} eV")
print(f"elastic cost at minimum = {K*x_eq**2/2:.4e} hartree/atom")
print(f"electronic gain at minimum = "
      f"{gain_eq+K*x_eq**2/2:.4e} hartree/atom")
print(f"net gain, diagonalization = {gain_eq:.4e} hartree/atom")
print(f"net gain, weak formula = {gain_weak:.4e} hartree/atom")
print(f"net gain = {gain_eq*eV*1000:.3f} meV/atom")
for x, g, r in zip(xs, gains, ratios):
    print(f"x = {x:.3f} bohr: electronic gain {g:.5e} hartree/atom, "
          f"leading law {leading_gain(x):.5e} hartree/atom")
    print(f"x = {x:.3f} bohr: gain/x^2 = {r:.6f} hartree/bohr^2")
print(f"predicted rise per halving = {step:.6f} hartree/bohr^2")
print("computed rises per halving = "
      + ", ".join(f"{d:.6f}" for d in np.diff(ratios)) + " hartree/bohr^2")
print(f"elastic coefficient K/2 = {K/2:.6f} hartree/bohr^2")
print(f"longest stable 4m+2 ring = {short} atoms")
print(f"J of that ring = {J_ring(short):.4f} (no unit)")
print(f"shortest unstable 4m+2 ring = {n_c} atoms")
print(f"J of that ring = {J_ring(n_c):.4f} (no unit)")
print(f"doped chain: {2*pairs/n_dope:.3f} electrons/atom")
print(f"doped chain: phi_c = {phi_c:.5f} rad")
print(f"doped chain: J at z=0 = {J_dope:.4f} (no unit)")
print(f"doped chain: gain/x^2 = {dope_ratio:.6f} hartree/bohr^2")
print(f"transition kT = {kT_c:.6f} hartree")
print(f"transition temperature = {kT_c*kelvin:.0f} K")
print("success")
```

Printed output:

```
hopping t = 0.080 hartree
coupling alpha = 0.040 hartree/bohr
force constant K = 0.080 hartree/bohr^2
stiffness kappa = 2.0000 (no unit)
pi*kappa/2 = 3.14159 (no unit)
uniform electronic energy = -0.101859 hartree/atom
proved window: z below 0.10484 (no unit)
proved window: x below 0.20968 bohr
equilibrium z, diagonalization = 0.06414 (no unit)
equilibrium z, weak formula = 0.06359 (no unit)
equilibrium x = 0.12829 bohr
equilibrium x = 0.0679 angstrom
strong hopping = 0.08513 hartree
weak hopping = 0.07487 hartree
gap 4*delta = 0.02053 hartree
gap 4*delta = 0.5585 eV
elastic cost at minimum = 6.5831e-04 hartree/atom
electronic gain at minimum = 7.6226e-04 hartree/atom
net gain, diagonalization = 1.0394e-04 hartree/atom
net gain, weak formula = 1.0297e-04 hartree/atom
net gain = 2.828 meV/atom
x = 0.200 bohr: electronic gain 1.62909e-03 hartree/atom, leading law 1.62408e-03 hartree/atom
x = 0.200 bohr: gain/x^2 = 0.040727 hartree/bohr^2
x = 0.100 bohr: electronic gain 4.94669e-04 hartree/atom, leading law 4.94275e-04 hartree/atom
x = 0.100 bohr: gain/x^2 = 0.049467 hartree/bohr^2
x = 0.050 bohr: electronic gain 1.45662e-04 hartree/atom, leading law 1.45632e-04 hartree/atom
x = 0.050 bohr: gain/x^2 = 0.058265 hartree/bohr^2
x = 0.025 bohr: electronic gain 4.19262e-05 hartree/atom, leading law 4.19240e-05 hartree/atom
x = 0.025 bohr: gain/x^2 = 0.067082 hartree/bohr^2
predicted rise per halving = 0.008825 hartree/bohr^2
computed rises per halving = 0.008740, 0.008798, 0.008817 hartree/bohr^2
elastic coefficient K/2 = 0.040000 hartree/bohr^2
longest stable 4m+2 ring = 26 atoms
J of that ring = 3.0748 (no unit)
shortest unstable 4m+2 ring = 30 atoms
J of that ring = 3.2185 (no unit)
doped chain: 0.902 electrons/atom
doped chain: phi_c = 0.15394 rad
doped chain: J at z=0 = 1.5742 (no unit)
doped chain: gain/x^2 = 0.020041 hartree/bohr^2
transition kT = 0.005774 hartree
transition temperature = 1823 K
success
```
